# Mean Chip Leakage with Normally Distributed Transistor Thresholds: a numerical check

```python
# Result under test: if thresholds are normal with standard deviation sigma and
# the off-current is I = I_nom * 10**(-x/S), x = threshold minus its mean, then
#   mean chip leakage = N * I_nom * exp(s**2/2),  s = ln(10)*sigma/S.
# S: subthreshold swing (mV/decade), N: number of off devices,
# I_nom: off-current of a device at the mean threshold. Voltages are in mV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm

LN10 = np.log(10.0)
sigma, swing = 30.0, 75.0
s = LN10 * sigma / swing
factor = np.exp(s**2 / 2)


def average(current_ratio, spread, low=-12.0, high=12.0):
    """Average of current_ratio(x) over normal x, by direct quadrature."""
    def integrand(z):
        return current_ratio(spread * z) * norm.pdf(z)
    return quad(integrand, low, high, epsabs=1e-12, epsrel=1e-10, limit=300)[0]


def ratio(x):
    return 10.0 ** (-x / swing)


# Multiplier, and where in the distribution the leakage comes from
factor_quad = average(ratio, sigma)
assert abs(factor_quad / factor - 1) < 1e-8
peak_shift = LN10 * sigma**2 / swing
peak = minimize_scalar(lambda x: -ratio(x) * norm.pdf(x / sigma),
                       bounds=(-150, 100), method="bounded",
                       options={"xatol": 1e-7})
assert abs(peak.x + peak_shift) < 1e-3
uniform_shift = peak_shift / 2
root = brentq(lambda d: ratio(-d) - factor_quad, 0, 100)
assert abs(root - uniform_shift) < 1e-6
share_low = norm.cdf(s)
assert abs(average(ratio, sigma, high=0.0) / factor_quad - share_low) < 1e-8

# Distribution cut at plus or minus three standard deviations
cut = 3.0
kept = 2 * norm.cdf(cut) - 1
factor_cut = factor * (norm.cdf(cut - s) - norm.cdf(-cut - s)) / kept
cut_quad = (average(ratio, sigma, -cut, cut)
            / average(lambda x: 1.0, sigma, -cut, cut))
assert abs(cut_quad / factor_cut - 1) < 1e-8

# Simulated chips: all spread local, then part of it common to each chip
sigma_common = 10.0
sigma_local = np.sqrt(sigma**2 - sigma_common**2)
s_common, s_local = LN10 * sigma_common / swing, LN10 * sigma_local / swing


def chip_spread(sc, sl, devices):
    """Relative standard deviation of the leakage of a chip."""
    return np.sqrt(np.exp(sc**2) * (1 + (np.exp(sl**2) - 1) / devices) - 1)


rng = np.random.default_rng(12345)
chips, devices_sim = 20000, 400
sum_local = np.empty(chips)
sum_mixed = np.empty(chips)
above_mean = 0
block = 2000
for start in range(0, chips, block):
    z = rng.standard_normal((block, devices_sim))
    zc = rng.standard_normal((block, 1))
    current = ratio(sigma * z)
    above_mean += np.count_nonzero(current > factor_quad)
    sum_local[start:start + block] = current.mean(axis=1)
    mixed = ratio(sigma_common * zc + sigma_local * z)
    sum_mixed[start:start + block] = mixed.mean(axis=1)
# Tolerances are several sampling errors of the simulated quantities
assert abs(sum_local.mean() / factor - 1) < 0.003
assert abs(sum_mixed.mean() / factor - 1) < 0.012
spread_local_sim = sum_local.std() / sum_local.mean()
spread_mixed_sim = sum_mixed.std() / sum_mixed.mean()
assert abs(spread_local_sim / chip_spread(0, s, devices_sim) - 1) < 0.03
assert abs(spread_mixed_sim / chip_spread(s_common, s_local, devices_sim)
           - 1) < 0.05
median_chip = np.exp(s_local**2 / 2)
assert abs(np.median(sum_mixed) / median_chip - 1) < 0.015
fraction_above = norm.cdf(-s / 2)
assert abs(above_mean / (chips * devices_sim) - fraction_above) < 0.002

# Example: rough values of a planar low-power logic transistor, 28 nm class.
# The exponential law is carried up to the criterion current. For such a device
# that current is not deep in weak inversion, so the leakage in amperes comes
# out too low; with a smooth inversion law the chip mean is roughly 6 to 8 mA.
width, length = 100.0, 30.0                       # nm
vt_mean, supply, n_off = 300.0, 0.9, 1e8          # mV, V, devices
temperature = 300.0                               # K
i_criterion = 100e-9 * width / length             # A
i_nom = i_criterion * 10 ** (-vt_mean / swing)    # A
chip_nom = n_off * i_nom
chip_mean = chip_nom * factor
area_coefficient = sigma_local * np.sqrt(width * length) * 1e-3  # mV um

# Neglected 1: smooth passage from weak to strong inversion. Only the multiplier
# is tested here; at a fixed criterion current the nominal leakage rises too.
phi_t = const.k * temperature / const.e * 1e3     # mV
slope_factor = swing / (LN10 * phi_t)


def smooth_current(x):
    u = -(vt_mean + x) / (slope_factor * phi_t)
    return np.log1p(np.exp(u / 2)) ** 2


factor_smooth = average(smooth_current, sigma) / smooth_current(0.0)
local_swing = 2.0 / np.log10(smooth_current(-1.0) / smooth_current(1.0))
assert abs(local_swing / swing - 1) < 0.01
assert abs(factor_smooth / factor - 1) < 0.02

# Neglected 2: spread of the swing, possibly correlated with threshold
sigma_swing, correlation = 2.0, -0.5
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()


def swing_ratio(z1, z2, rho):
    dev_swing = swing + sigma_swing * (rho * z1 + np.sqrt(1 - rho**2) * z2)
    return 10 ** (vt_mean / swing - (vt_mean + sigma * z1) / dev_swing)


def factor_with_swing(rho):
    grid = swing_ratio(nodes[:, None], nodes[None, :], rho)
    return weights @ grid @ weights


factor_swing_free = factor_with_swing(0.0)
factor_swing_corr = factor_with_swing(correlation)
draws = rng.standard_normal((2, 2000000))
swing_sim = swing_ratio(draws[0], draws[1], correlation).mean()
assert abs(swing_sim / factor_swing_corr - 1) < 0.01
assert factor_swing_corr > factor_swing_free > factor

# Neglected 3: leakage that does not depend on threshold
gate_density, gidl_per_um = 0.1, 10e-12           # A/cm2, A/um
i_gate = gate_density * width * length * 1e-14    # A
i_gidl = gidl_per_um * width * 1e-3               # A
i_floor = i_gate + i_gidl
factor_floor = (factor * i_nom + i_floor) / (i_nom + i_floor)

# Neglected 4: one trap per device, occupied half of the time
oxide_nm = 1.2
c_gate = 3.9 * const.epsilon_0 * width * length * 1e-9 / oxide_nm  # F
trap_step = const.e / c_gate * 1e3                # mV
trap_current_ratio = 10 ** (trap_step / swing)


def trap_gain(step):
    """Mean leakage with the trap over leakage at the mean threshold."""
    return 0.5 * (ratio(step / 2) + ratio(-step / 2))


# Neglected 5: temperature of use
t_hot, vt_slope = 358.15, 0.7                     # K, mV/K
swing_hot = swing * t_hot / temperature
vt_hot = vt_mean - vt_slope * (t_hot - temperature)
factor_hot = np.exp((LN10 * sigma / swing_hot) ** 2 / 2)
hot_quad = average(lambda x: 10 ** (-x / swing_hot), sigma)
assert abs(hot_quad / factor_hot - 1) < 1e-8
chip_nom_hot = n_off * i_criterion * 10 ** (-vt_hot / swing_hot)
assert factor_hot < factor and chip_nom_hot > chip_nom


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("threshold standard deviation", sigma, "mV")
show("subthreshold swing", swing, "mV/decade")
show("s = ln(10) sigma/S", s)
show("multiplier exp(s^2/2)", factor)
show("multiplier by quadrature", factor_quad)
show("second-order estimate 1+s^2/2", 1 + s**2 / 2)
show("peak of leakage below mean threshold", peak_shift, "mV")
show("equivalent uniform threshold lowering", uniform_shift, "mV")
show("leakage share of below-mean thresholds", 100 * share_low, "%")
show("devices leaking more than the mean", 100 * fraction_above, "%")
show("multiplier, cut at 3 sigma", factor_cut)
show("simulated multiplier, all local", sum_local.mean())
show("simulated multiplier, partly common", sum_mixed.mean())
show("gate width", width, "nm")
show("gate length", length, "nm")
show("mean threshold", vt_mean, "mV")
show("criterion current", i_criterion * 1e9, "nA")
show("nominal device leakage", i_nom * 1e12, "pA")
show("off devices", n_off)
show("nominal chip leakage", chip_nom * 1e3, "mA")
show("MEAN CHIP LEAKAGE", chip_mean * 1e3, "mA")
show("supply", supply, "V")
show("mean standby power", chip_mean * supply * 1e3, "mW")
show("common part of sigma", sigma_common, "mV")
show("local part of sigma", sigma_local, "mV")
show("single-device area coefficient", area_coefficient, "mV um", 3)
show("chip spread, all local", 100 * chip_spread(0, s, n_off), "%", 3)
show("chip spread, partly common",
     100 * chip_spread(s_common, s_local, n_off), "%", 3)
show("median-chip multiplier, partly common", median_chip)
show("thermal voltage at 300 K", phi_t, "mV")
show("slope factor n", slope_factor)
show("multiplier, smooth inversion law", factor_smooth)
show("swing standard deviation", sigma_swing, "mV/decade")
show("multiplier, independent swing spread", factor_swing_free)
show("swing-threshold correlation", correlation)
show("multiplier, correlated swing spread", factor_swing_corr)
show("gate tunnelling density", gate_density, "A/cm2")
show("gate tunnelling per device", i_gate * 1e12, "pA")
show("gate-induced drain leakage per device", i_gidl * 1e12, "pA")
show("floor current of chip", n_off * i_floor * 1e3, "mA")
show("multiplier of total with floor", factor_floor)
show("equivalent oxide thickness", oxide_nm, "nm")
show("single-trap threshold step", trap_step, "mV", 3)
show("single-trap current ratio", trap_current_ratio)
show("trap effect on chip mean at fixed mean threshold", 100 * (trap_gain(trap_step) - 1), "%", 2)
show("same, step five times larger",
     100 * (trap_gain(5 * trap_step) - 1), "%", 2)
show("temperature of use", t_hot, "K", 5)
show("threshold fall with temperature", vt_slope, "mV/K")
show("hot swing", swing_hot, "mV/decade")
show("hot mean threshold", vt_hot, "mV")
show("hot multiplier", factor_hot)
show("hot nominal chip leakage", chip_nom_hot * 1e3, "mA", 3)
show("hot mean chip leakage", chip_nom_hot * factor_hot * 1e3, "mA", 3)
show("hot over 300 K mean leakage",
     chip_nom_hot * factor_hot / chip_mean, "", 3)
print("tests ok")
```

Output:

```
threshold standard deviation: 30 mV
subthreshold swing: 75 mV/decade
s = ln(10) sigma/S: 0.921
multiplier exp(s^2/2): 1.528
multiplier by quadrature: 1.528
second-order estimate 1+s^2/2: 1.424
peak of leakage below mean threshold: 27.63 mV
equivalent uniform threshold lowering: 13.82 mV
leakage share of below-mean thresholds: 82.15 %
devices leaking more than the mean: 32.26 %
multiplier, cut at 3 sigma: 1.504
simulated multiplier, all local: 1.529
simulated multiplier, partly common: 1.528
gate width: 100 nm
gate length: 30 nm
mean threshold: 300 mV
criterion current: 333.3 nA
nominal device leakage: 33.33 pA
off devices: 1e+08
nominal chip leakage: 3.333 mA
MEAN CHIP LEAKAGE: 5.094 mA
supply: 0.9 V
mean standby power: 4.585 mW
common part of sigma: 10 mV
local part of sigma: 28.28 mV
single-device area coefficient: 1.55 mV um
chip spread, all local: 0.0116 %
chip spread, partly common: 31.4 %
median-chip multiplier, partly common: 1.458
thermal voltage at 300 K: 25.85 mV
slope factor n: 1.26
multiplier, smooth inversion law: 1.518
swing standard deviation: 2 mV/decade
multiplier, independent swing spread: 1.558
swing-threshold correlation: -0.5
multiplier, correlated swing spread: 1.7
gate tunnelling density: 0.1 A/cm2
gate tunnelling per device: 3 pA
gate-induced drain leakage per device: 1 pA
floor current of chip: 0.4 mA
multiplier of total with floor: 1.472
equivalent oxide thickness: 1.2 nm
single-trap threshold step: 1.86 mV
single-trap current ratio: 1.059
trap effect on chip mean at fixed mean threshold: 0.041 %
same, step five times larger: 1 %
temperature of use: 358.15 K
threshold fall with temperature: 0.7 mV/K
hot swing: 89.54 mV/decade
hot mean threshold: 259.3 mV
hot multiplier: 1.347
hot nominal chip leakage: 42.4 mA
hot mean chip leakage: 57 mA
hot over 300 K mean leakage: 11.2
tests ok
```
